When a finite grain-size window favours polar HfO2, part 2

Three phases of HfO2 compete in a small grain: monoclinic (m), polar orthorhombic (o) and tetragonal (t). The question is at which grain sizes o has the lowest energy. The phases are compared at equal grain shape and equal number N of formula units (f.u.). Phase i has bulk energy u_i per formula unit and surface energy σ_i per area, both independent of size. Phase m is lowest in bulk. At first, the volume v per formula unit is common to all phases and the polarization charge of o is fully compensated.

For a grain of area A and volume V, x = A/V; a sphere of diameter d has x = 6/d. The energy per formula unit and the bulk differences are

e_i(x) = u_i + v σ_i x,
Δ_o = u_o − u_m,  Δ_t = u_t − u_m.

**Theorem.** The polar phase has a finite stability window if and only if

σ_t < σ_o < σ_m

and

(u_o − u_m)/(u_t − u_m) < (σ_m − σ_o)/(σ_m − σ_t).

The window is then x_mo < x < x_ot. With this surface ordering, o is below m for x > x_mo (Lemma 1) and below t for x < x_ot (Lemma 2), where

x_mo = Δ_o/[v(σ_m − σ_o)],
x_ot = (Δ_t − Δ_o)/[v(σ_o − σ_t)].

Phases m and t have equal energies at

x_mt = Δ_t/[v(σ_m − σ_t)].

There o has its largest advantage over the better rival, the margin w (Lemma 3):

r = (σ_m − σ_o)/(σ_m − σ_t),  w = rΔ_t − Δ_o.

The window is open when w > 0, or equivalently

σ_o < σ_m − (Δ_o/Δ_t)(σ_m − σ_t).

**Lemma 4.** If each phase acquires a size-independent energy g_i per formula unit and m remains lowest in bulk, the margin becomes

w′ = w + (1 − r)g_m + r g_t − g_o.

The theorem was also checked by giving Δ_o, Δ_t and the three slopes vσ_i integer values from 1 to 6; the final output lists the counts.

**Corollary 1.** For spheres, the polar phase is stable for d₁ < d < d₂, where

d₁ = 6v(σ_o − σ_t)/(Δ_t − Δ_o),
d₂ = 6v(σ_m − σ_o)/Δ_o.

The m–t crossing lies between these diameters, at

d_mt = 6v(σ_m − σ_t)/Δ_t.

Proof. A sphere has x = 6/d, so d = 6/x. Inserting x_ot, x_mo and x_mt gives the three diameters. The inversion exchanges the ends of the interval: the larger ratio x_ot gives the smaller diameter d₁. This proves the corollary.

For an example, take rough, rounded parameters of a plausible size for HfO2. Interfaces in a real film can have quite different energies. The values are inputs to the model, not computed or measured properties:

Δ_o = 60 meV, Δ_t = 140 meV per formula unit,
σ_m = 3.2 J/m², σ_o = 2.6 J/m², σ_t = 2.1 J/m²,
v = 0.034 nm³ per formula unit.

The two ratios in the theorem are

Δ_o/Δ_t = 60/140 = 0.429,
r = (3.2 − 2.6)/(3.2 − 2.1) = 0.6/1.1 = 0.545.

The first is smaller, so a window exists. To find its edges, use 1 J/m² = 6241.5 meV/nm². The differences of slope are

v(σ_m − σ_o) = 0.034 × 0.6 × 6241.5 = 127.3 meV nm,
v(σ_o − σ_t) = 0.034 × 0.5 × 6241.5 = 106.1 meV nm,
v(σ_m − σ_t) = 0.034 × 1.1 × 6241.5 = 233.4 meV nm.

Hence

d₁ = 6 × 106.1/(140 − 60) = 7.96 nm,
d₂ = 6 × 127.3/60 = 12.73 nm,
d_mt = 6 × 233.4/140 = 10.0 nm.

Given the rough inputs, the window is about 8 to 13 nm. The further digits are kept only to follow the arithmetic and to compare small changes. Root finding on the total energies of spherical grains gave the same three crossings.

Three diameters show the succession of phases. Relative to the monoclinic phase, the energies in meV per formula unit are:

d = 6 nm: o at −67.3, t at −93.4; t is lowest.
d = 10 nm: o at −16.4, t at −0.1; o is lowest.
d = 16 nm: o at 12.3, t at 52.5; m is lowest.

At 6 nm the polar phase is already far below the monoclinic one, but the tetragonal phase is lower still. The polar phase has to beat both rivals at the same size.

The largest advantage is

w = 0.5455 × 140 − 60 = 16.4 meV per formula unit.

This is much smaller than Δ_t, so moderate errors in the inputs matter. If the two bulk differences and the three surface energies have independent, normally distributed errors with a standard deviation of 5 %, a finite window is absent in about 23 % of cases. With the other values fixed, the upper bound on the polar surface energy is

σ_o < 3.2 − 0.4286 × 1.1 = 2.73 J/m².

An increase of σ_o by 0.13 J/m², about 5 % of its assumed value, closes the window.

For contrast, raise Δ_o to 80 meV and keep everything else. Both orderings still hold, but the bulk ratio is now 80/140 = 0.571, above r. The polar phase beats m below 6 × 127.3/80 = 9.55 nm, and it beats t above 6 × 106.1/60 = 10.61 nm. No diameter meets both conditions.

### Unequal volumes and columnar grains

Let the phases have different volumes v_i per formula unit, and let d be the diameter of the monoclinic sphere with the same N. Then N = πd³/(6v_m). The sphere of phase i has the volume N v_i, so its diameter is d(v_i/v_m)^(1/3) and its area is

A_i = πd²(v_i/v_m)^(2/3).

Dividing by N gives

A_i/N = (6v_m/d)(v_i/v_m)^(2/3).

The energy per formula unit is therefore

e_i = u_i + (6v_m/d)σ_i(v_i/v_m)^(2/3).

The theorem and the formulas for the diameters hold again if v is replaced by v_m and each σ_i by σ_i(v_i/v_m)^(2/3). With v_m = 0.034 nm³ and rough volume ratios of 1, 0.97 and 0.95 for m, o and t, the window becomes 8.25 to 13.84 nm in terms of the monoclinic diameter d, or 8.17 to 13.70 nm for the polar grain itself. The upper edge moves by about 1.1 nm because the denser polar grain has less surface at the same N.

Grains in films can also be columnar. A cylinder of diameter d and height h has the area πdh + πd²/2 and the volume πd²h/4. Division gives

x = 4/d + 2/h.

If σ_i is the same on the side and the end faces, the critical values of x do not change, and neither does the inequality. A crossing at the spherical diameter d_s has x = 6/d_s. For the column it lies at

4/d = 6/d_s − 2/h,
d = 4/(6/d_s − 2/h).

For h = 10 nm, the edges at 7.96 and 12.73 nm become 7.22 and 14.75 nm. The formula requires a positive denominator. If h ≤ d₂/3, then 2/h ≥ x_mo, and the ratio x exceeds x_mo at every column diameter. The monoclinic phase then cannot bound the window from above. If h ≤ d₁/3, the ratio x also exceeds x_ot at every column diameter, and no polar window exists. These limits, about 4.2 and 2.7 nm here, assume unchanged σ_i in a very thin film.

### Depolarization

The polar phase carries bound charge on its surface. To estimate the cost when nothing compensates it, consider a sphere of radius R with uniform spontaneous polarization P along z. Let its linear relative permittivity be ε_i and that of the surroundings ε_e; in this section the subscript i on ε means inside. Let r, in this derivation only, be the distance from the centre, and θ the angle from the z axis. The potentials are

φ_in = a r cosθ,  φ_out = b cosθ/r².

Continuity at r = R gives aR = b/R², so b = aR³. The radial electric field is minus the radial derivative of φ. The radial displacements at the surface are therefore

D_in = P cosθ − ε₀ε_i a cosθ,
D_out = 2ε₀ε_e(b/R³)cosθ = 2ε₀ε_e a cosθ.

Without free charge they are equal. Hence

a = P/[ε₀(ε_i + 2ε_e)].

The field inside has the magnitude a and points against P. The energy needed to assemble the bound charge P cosθ on the surface is half the integral of potential times charge:

U = (1/2)∫(aR cosθ)(P cosθ)R² dΩ.

The integral of cos²θ over all directions is 4π/3. With V = 4πR³/3, this gives U = aPV/2. The cost per formula unit is vU/V:

u_dep = vP²/[2ε₀(ε_i + 2ε_e)].

It does not depend on grain size, so it acts as a penalty on the bulk energy of o. Adding the energy of the uniform field inside the sphere to a numerical integral of the field energy outside gave the same result.

For P = 50 μC/cm² and ε_i = ε_e = 30, the internal field is 6.27 MV/cm and the cost is 33.3 meV per formula unit. This exceeds w = 16.4 meV, so an uncompensated single-domain grain has no window in this example.

If charge at the surface compensates a fraction c of the bound charge everywhere, the remaining charge and its potential both scale with 1 − c. The field energy then scales with (1 − c)². An open window requires

(1 − c)²u_dep < w,
c > 1 − √(16.36/33.29) = 0.30.

In this linear estimate, a single-domain sphere thus needs at least 30 % compensation before any window opens, and more for one of useful width. At fields of several MV/cm the response of the polar phase need not be linear, so the threshold is approximate. A grain that is flat along the polarization has a larger internal field; in the limit of a thin plate, the same margin requires about 60 %, and a field of about 7.6 MV/cm then remains, more than such films roughly withstand. The condition is necessary only for a single-domain grain with linear response, and it is not sufficient. At the threshold for the sphere a field of about 4.4 MV/cm remains, well above typical coercive fields of 1 to 2 MV/cm, so the grain would tend to switch or split into domains. The estimate leaves out the energy of supplying the compensating charge. Domains lower the field energy in another way, at the price of domain walls. With no compensation at all, a sphere cut into four antiparallel slabs of equal width has a field energy of about 8 meV per formula unit, so a 10 nm grain stays lowest in the polar phase if the wall energy is below roughly 100 mJ/m².

### Strain

Let a polar film be strained equally by ε along two in-plane directions, with no stress along its normal. For an isotropic solid of Young modulus Y and Poisson ratio ν, the in-plane stress τ satisfies

ε = (τ − ντ)/Y,

so τ = Yε/(1 − ν). Two directions contribute elastic energy, each with density τε/2. Their sum is τε, and the cost per formula unit is

u_strain = vYε²/(1 − ν).

For Y = 210 GPa, ν = 0.30 and 1 % strain, the cost is 6.37 meV. If it falls on o alone, the window closes when the strain reaches

1 % × √(16.36/6.37) = 1.60 %.

If m and t are strained as well, their costs must be included through Lemma 4. Strain can then help or harm the polar phase. An estimate for o alone does not decide which happens in a given film.

### Temperature

At finite temperature T, bulk free energies replace the bulk energies. Let s_o and s_t be the entropies per formula unit of o and t relative to m, taken as constant. Surface energies are held fixed. In Lemma 4, put g_m = 0, g_o = −Ts_o and g_t = −Ts_t:

w(T) = w − rTs_t + Ts_o.

Entropy in the tetragonal phase strengthens a rival and reduces the margin. Entropy in the polar phase increases it. The formula applies while m remains lowest in bulk.

A rough bulk transition from m to t near 2000 K sets the tetragonal entropy. Equal free energies there require

s_t = 140/2000 = 0.070 meV/K.

First let o have the same entropy as m, so that s_o = 0. At 300 K the tetragonal phase gains 21 meV, and the margin is

w(300 K) = 16.36 − 0.5455 × 21 = 4.9 meV.

The window shrinks to 10.79–12.73 nm. Its upper edge stays where it was because the comparison of o with m has not changed. Its lower edge rises because the tetragonal phase has become more competitive. With the penalty for 1 % strain in o added, the margin is 4.91 − 6.37 = −1.46 meV, and the window is closed.

Without strain, the window closes when w = rTs_t, at

T = 16.36/(0.5455 × 0.070) ≈ 430 K.

This temperature depends on the assumption s_o = 0 and on a constant s_t. Many phonons of HfO2 have energies well above the thermal energy at 300 K, so entropy differences are not constant there and zero-point energies matter. With Debye phonon spectra (Debye temperature of m from 500 to 1000 K) fitted to the same transition at 2000 K, the closing temperature ranges from about 290 to 650 K and the margin at 300 K from about 0 to 13 meV, depending on whether the 140 meV includes zero-point energy. At an annealing temperature of 800 K, an open window requires

s_o > rs_t − w/T
= 0.5455 × 0.070 − 16.36/800
= 0.0177 meV/K.

The entropy of the polar phase is thus one of the quantities that decide whether equilibrium can favour it during annealing.

### Equilibrium and transformation

A small margin per formula unit can be a large energy for a whole grain. At the m–t crossing, a spherical grain contains about 15,420 formula units. Without strain or entropy, its total margin is

15,420 × 16.36 meV ≈ 252 eV.

The thermal energy at 300 K is 0.0259 eV. In the middle of the window, thermal fluctuations of an entire grain between the phases therefore carry negligible equilibrium weight in this model. At the edges the energy difference vanishes, and this argument no longer applies.

The margin is not a transformation barrier and gives no transformation rate. A grain may remain polar outside the window if it cannot transform, or fail to become polar inside it. The theorem says which phase has the lowest energy, not which phase a given process will produce.

### The model beside real films

Ferroelectric films based on HfO2 are often about 10 nm thick, and grain sizes of that order are realistic. The chosen polarization is high for the remanent value of a polycrystalline film, for which 10 to 30 μC/cm² is a rough typical range. The formula for u_dep, however, takes the spontaneous polarization of one single-domain grain, which exceeds such an average over orientations, domains and non-polar grains. Since u_dep is proportional to P², it falls below w at fixed permittivities only for P under about 35 μC/cm²; at 25 μC/cm² it would be about 8.3 meV. The calculated field of 6.27 MV/cm is also above the few MV/cm that such films roughly withstand, so the uncompensated single domain is a limiting case and not a proposed operating state.

Real devices break several assumptions at once. Electrodes change both the interface energies and the charge compensation, dopants change the bulk differences, and processing can leave phases out of equilibrium. Within this example, going to 300 K with s_o = 0 and constant s_t moves the lower edge from 7.96 to 10.79 nm, and 1 % strain in o alone then removes the window. Both results rest on the constant s_t; if the 140 meV includes zero-point energy and the phonons are treated as quantum modes, the margin at 300 K is near 10 to 13 meV and survives that strain. A diameter from the formulas can guide grain size only when the energy differences refer to the actual composition, interfaces, strain and temperature, and when the grains can reach equilibrium. The numerical output below lists the inputs and results for the main cases.

Calculated quantities

```
Rational cases: 7776; finite windows: 131
Correct orderings but no window: 169 cases
Rough example inputs, phase order m, o, t:
Bulk energies: [  0.  60. 140.] meV/f.u.
Surface energies: [3.2 2.6 2.1] J/m2
Common volume: 0.034 nm3/f.u.
Surface slopes v*s: [679.1 551.7 445.6] meV nm/f.u.
Bulk ratio: 0.4286; surface ratio: 0.5455
Polar window, spheres: 7.96 to 12.73 nm
m-t crossing diameter: 10.00 nm
Largest polar advantage: 16.36 meV/f.u.
Upper bound on polar surface energy: 2.729 J/m2
d=6 nm: e_o-e_m=-67.33, e_t-e_m=-93.43 meV/f.u.; lowest t
d=10 nm: e_o-e_m=-16.40, e_t-e_m=-0.06 meV/f.u.; lowest o
d=16 nm: e_o-e_m=12.25, e_t-e_m=52.46 meV/f.u.; lowest m
Contrast polar bulk energy: 80 meV/f.u.
Contrast bulk ratio: 0.5714
Contrast: o beats m below 9.55 nm
Contrast: o beats t above 10.61 nm; no window
Volume ratios to m: [1.   0.97 0.95]
Unequal-volume window: 8.25 to 13.84 nm
Column height: 10 nm
Column window: 7.22 to 14.75 nm
Polarization: 50 uC/cm2
Permittivities inside, outside: 30, 30
Unscreened depolarizing field: 6.27 MV/cm
Unscreened depolarization cost: 33.29 meV/f.u.
Minimum charge compensation: 29.9 %
Young modulus: 210 GPa; Poisson ratio: 0.30
Cost of 1.0 % strain in o: 6.37 meV/f.u.
Strain in o that closes window: 1.60 %
Rough bulk m-t transition: 2000 K
Entropy difference t-m: 0.0700 meV/K/f.u.
Next four lines take equal entropies for o and m:
Window at 300 K: 10.79 to 12.73 nm
Margin at 300 K: 4.91 meV/f.u.
Same margin with strain cost: -1.46 meV/f.u.
Window closes at: 429 K
Entropy o-m needed at 800 K: more than 0.0177 meV/K/f.u.
Formula units in grain at m-t crossing: 15420
Whole-grain margin without strain or entropy: 252 eV
Thermal energy at 300 K: 0.0259 eV
```
